# Early voltages that add as reciprocals, and the gain limit set by barrier lowering

The drain of a short transistor acts on the current in several ways at once. This guide derives how the separate actions combine into one Early voltage, and why one of them, drain-induced barrier lowering (DIBL), caps the intrinsic gain. At each **Predict** prompt, write down your answer before reading on.

## 1. Conventions

The device is an n-channel MOSFET in fully depleted silicon-on-insulator (FDSOI). All voltages are referred to the source. The gate is at $V_g$, the drain at $V_d>0$, and the back gate at a fixed $V_b$. The drain current $I$ is positive when it flows into the drain. The thermal voltage is $\phi_T=kT/q$, with $q>0$ the elementary charge. The small-signal quantities are

$$g_m=\left.\frac{\partial I}{\partial V_g}\right|_{V_d},\qquad g_{ds}=\left.\frac{\partial I}{\partial V_d}\right|_{V_g},\qquad A=\frac{g_m}{g_{ds}},\qquad V_A=\frac{I}{g_{ds}} .$$

$A$ is the intrinsic gain. If the drain is fed by a constant current, then $0=g_m\,dV_g+g_{ds}\,dV_d$, so $|dV_d/dV_g|=A$.

$V_A$ is the Early voltage at the bias point. The tangent to the output curve there reaches zero current at the drain voltage $V_d-I/g_{ds}=V_d-V_A$. Thus $V_A$ is the distance from the bias point to that intercept, measured along the voltage axis.

## 2. How the drain shifts the threshold

Electrons entering from the source must pass a potential barrier in the film. Let $\psi$ be the electrostatic potential at the top of this barrier. A higher $\psi$ means a lower barrier for electrons.

**Premises for weak inversion.** The mobile charge is left out of the charge balance at the barrier top. The fixed charge is constant because the film is fully depleted. The barrier top couples to gate, back gate, source and drain through constant positive capacitances $C_g,C_b,C_s,C_d$.

With $Q_0$ collecting the fixed charge and the work-function terms, charge balance reads

$$C_g(V_g-\psi)+C_b(V_b-\psi)+C_s(0-\psi)+C_d(V_d-\psi)+Q_0=0 .$$

Collecting the terms in $\psi$, with $C_\Sigma=C_g+C_b+C_s+C_d$, gives

$$\psi=\frac{C_gV_g+C_bV_b+C_dV_d+Q_0}{C_\Sigma}.$$

Define the threshold voltage $V_t$ as the gate voltage at which $\psi$ reaches a chosen fixed value $\psi_t$.

**Predict.** Does $V_t$ rise or fall with $V_d$, and which capacitance ratio sets the slope?

Set $\psi=\psi_t$ and $V_g=V_t$, then solve for $V_t$:

$$V_t=\underbrace{\frac{C_\Sigma\psi_t-C_bV_b-Q_0}{C_g}}_{V_{t0}}-\underbrace{\frac{C_d}{C_g}}_{\sigma}V_d .$$

The threshold falls linearly, $V_t=V_{t0}-\sigma V_d$, and the DIBL coefficient is $\sigma=C_d/C_g>0$. The drain does part of the gate's work, so less gate voltage is needed.

Now subtract $\psi_t$ from $\psi$. The terms in $V_b$, $V_d$ and $Q_0$ are the same at $V_g$ and at $V_t$, so they cancel:

$$\psi-\psi_t=\frac{C_g}{C_\Sigma}(V_g-V_t)=\frac{V_g-V_t}{m},\qquad m=\frac{C_\Sigma}{C_g}.$$

Because $m=1+\sigma+(C_b+C_s)/C_g$, the two parameters obey $m>1+\sigma$.

From here on, the gate overdrive is

$$u=V_g-V_t=V_g-V_{t0}+\sigma V_d .$$

It is negative below threshold. Above threshold it is the quantity usually written $V_{gt}$.

## 3. The weak-inversion current

**Premises.** Electrons obey Boltzmann statistics. The barrier top is a flat region of length $\ell=L-\Delta L$, where $L$ is the channel length and $\Delta L(V_d)$ is the part taken over by the drain field, with $0\le\Delta L<L$. Transport through the flat region is diffusive, with a constant diffusion coefficient $D$ and no recombination. The electron quasi-Fermi level at the source end of the region equals that of the source, and at the drain end it equals that of the drain.

At the source end, the sheet density of electrons follows the barrier potential:

$$n(0)=n_t\,e^{(\psi-\psi_t)/\phi_T}=n_t\,e^{u/(m\phi_T)},$$

where $n_t$ is its value at threshold. At the drain end the potential is the same, but the quasi-Fermi level is lower by $qV_d$. Hence $n(\ell)=n(0)\,e^{-V_d/\phi_T}$.

**Predict.** What shape does $n(y)$ have between the two ends?

It is a straight line. There is no field in the flat region, so the current is pure diffusion. Without recombination the current is the same at every $y$, so $dn/dy$ is constant. For width $W$,

$$I=qWD\,\frac{n(0)-n(\ell)}{\ell}.$$

Insert the two densities and define $I_t=qWDn_t/L$:

$$I=I_t\;e^{u/(m\phi_T)}\;\underbrace{\left(1-e^{-V_d/\phi_T}\right)}_{P_{\rm diff}(V_d)}\;\underbrace{\frac{1}{1-\Delta L/L}}_{P_{\rm CLM}(V_d)} .$$

The drain voltage appears in three places: inside $u$, in the back-diffusion factor $P_{\rm diff}$, and in the channel-length-modulation (CLM) factor $P_{\rm CLM}$.

## 4. The output conductance splits

The next step does not need the exponential form. Suppose that the current can be written as

$$I(V_g,V_d)=F(u,V_d),\qquad u=V_g-V_{t0}+\sigma V_d,$$

with $F$ differentiable and $\sigma$ and $V_{t0}$ constant. The second argument of $F$ holds every action of the drain other than the threshold shift.

**Predict.** Write $g_m$ and $g_{ds}$ in terms of the partial derivatives of $F$. Which derivative appears in both?

The gate enters through $u$ alone, and $\partial u/\partial V_g=1$. Therefore

$$g_m=\frac{\partial F}{\partial u}.$$

The drain enters through both arguments, and $\partial u/\partial V_d=\sigma$. The chain rule gives

$$g_{ds}=\sigma\frac{\partial F}{\partial u}+\left.\frac{\partial F}{\partial V_d}\right|_{u}.$$

Substituting the first result into the second,

$$\boxed{\,g_{ds}=\sigma g_m+g_{\rm rest},\qquad g_{\rm rest}=\left.\frac{\partial F}{\partial V_d}\right|_{u}\,}$$

The subscript matters. The remainder $g_{\rm rest}$ is a derivative at fixed overdrive, not at fixed gate voltage. To hold $u$ fixed while the drain rises by $dV_d$, the gate must be lowered by $\sigma\,dV_d$.

## 5. Why reciprocals add

Let the current now be a product of positive factors,

$$I=f(u)\prod_i P_i(V_d),$$

where each $P_i$ depends on the drain voltage but not on the gate voltage. The weak-inversion current of Section 3 has this form.

**Predict.** Two mechanisms, each acting alone, would give Early voltages of equal size. Acting together, do they give twice that value, the same value, or half of it?

By definition $1/V_A=g_{ds}/I$, which is a logarithmic derivative:

$$\frac1{V_A}=\frac{1}{I}\frac{\partial I}{\partial V_d}=\frac{\partial\ln I}{\partial V_d}.$$

The logarithm turns the product into a sum, and each term is differentiated separately:

$$\frac1{V_A}=\sigma\,\frac{f'(u)}{f(u)}+\sum_i\frac{P_i'(V_d)}{P_i(V_d)} .$$

Give each term its own partial Early voltage. Since the $P_i$ do not depend on $V_g$, we have $f'/f=g_m/I$, and so

$$\frac{1}{V_{A,\rm DIBL}}=\sigma\,\frac{g_m}{I},\qquad \frac1{V_{A,i}}=\frac{P_i'}{P_i},$$

$$\boxed{\;\frac1{V_A}=\frac1{V_{A,\rm DIBL}}+\sum_i\frac1{V_{A,i}}\;}$$

The answer to the prompt is therefore half. A factor that does not change with $V_d$ contributes a zero reciprocal. If all the reciprocals are non-negative, $V_A$ cannot exceed the smallest partial Early voltage.

The rule belongs to the convention $V_A=I/g_{ds}$. Some definitions use $V_A'=I/g_{ds}-V_d$ instead. Then $1/V_A'=g_{ds}/(I-g_{ds}V_d)$, which is not linear in $g_{ds}$, so separate conductances no longer give separate additive terms.

## 6. The partial Early voltages below threshold

In weak inversion $f(u)=I_t\,e^{u/(m\phi_T)}$.

**Predict.** Does $V_{A,\rm DIBL}$ depend on the gate voltage in this regime?

Differentiating the exponential gives $f'/f=1/(m\phi_T)$. The overdrive drops out, and

$$\boxed{\;V_{A,\rm DIBL}=\frac{m\phi_T}{\sigma}=\frac{m\,kT}{q\,\sigma}\qquad\text{(weak inversion)}\;}$$

The gate voltage has no influence on it as long as the premises of Sections 2 and 3 hold. Since $m>1+\sigma$, this partial Early voltage is larger than $\phi_T(1+1/\sigma)$.

For back diffusion,

$$\frac{P_{\rm diff}'}{P_{\rm diff}}=\frac{1}{\phi_T}\,\frac{e^{-V_d/\phi_T}}{1-e^{-V_d/\phi_T}}
\quad\Rightarrow\quad
V_{A,\rm diff}=\phi_T\left(e^{V_d/\phi_T}-1\right).$$

This grows exponentially with the drain voltage, so its reciprocal dies out.

For channel-length modulation, $\ln P_{\rm CLM}=-\ln(1-\Delta L/L)$. Its derivative is

$$\frac{1}{V_{A,\rm CLM}}=\frac{1}{L-\Delta L}\,\frac{d\,\Delta L}{dV_d}.$$

To obtain a number we need a law for $\Delta L$. Take the model

$$\Delta L=\lambda\ln\!\left(1+\frac{V_d}{V_E}\right),$$

with a length $\lambda>0$ and a voltage $V_E>0$. Then $d\,\Delta L/dV_d=\lambda/(V_E+V_d)$, and

$$V_{A,\rm CLM}=\frac{(V_E+V_d)(L-\Delta L)}{\lambda}.$$

## 7. The DIBL term above threshold

**Premises.** The device is in saturation with $u=V_{gt}>0$, and the current follows a power law,

$$I=K\,V_{gt}^{\,\alpha}\prod_iP_i(V_d),\qquad V_{gt}=V_g-V_{t0}+\sigma V_d,$$

with $K$ and $\alpha$ positive constants. The linear threshold shift is now a premise in its own right, because the charge balance of Section 2 left out the mobile charge.

**Predict.** Replace the exponential by the power law. What takes the place of $m\phi_T$?

The logarithmic derivative of $V_{gt}^{\,\alpha}$ with respect to $V_{gt}$ is $\alpha/V_{gt}$. Hence $g_m/I=\alpha/V_{gt}$ and

$$\boxed{\;V_{A,\rm DIBL}=\frac{V_{gt}}{\alpha\,\sigma}\qquad\text{(above threshold)}\;}$$

Both regimes follow one pattern: $V_{A,\rm DIBL}$ is the voltage $I/g_m$ divided by $\sigma$. That voltage is $m\phi_T$ below threshold and $V_{gt}/\alpha$ above it. Above threshold, therefore, the DIBL part of the Early voltage grows in proportion to the overdrive.

## 8. The ceiling on the gain

**Predict.** Above threshold, a larger overdrive raises $V_{A,\rm DIBL}$. Does it also raise the largest gain that DIBL allows?

Return to the general split of Section 4 and divide it by $g_m$, taking $g_m>0$:

$$\frac1A=\frac{g_{ds}}{g_m}=\sigma+\frac{g_{\rm rest}}{g_m}.$$

Add one more premise: at fixed overdrive, the current does not decrease when the drain voltage rises, so $g_{\rm rest}\ge0$. Then $1/A\ge\sigma$, and since $\sigma>0$,

$$\boxed{\;A=\frac{g_m}{g_{ds}}\le\frac1\sigma\;}$$

Equality holds when $g_{\rm rest}=0$. The overdrive does not appear in the ceiling. Above threshold, a larger overdrive raises $V_{A,\rm DIBL}$ and lowers $g_m/I$ by the same factor. The product of the two is $1/\sigma$ in both regimes.

There is also a direct way to see the ceiling. Let DIBL be the sole action of the drain, and hold the current constant. The overdrive must then stay constant, which requires $dV_g=-\sigma\,dV_d$. The drain moves by $1/\sigma$ times the gate step. Under the capacitance premises of Section 2 this ratio is $C_g/C_d$: the gain is limited by how much better the gate couples to the barrier than the drain does.

The sign premise carries the bound. If $g_{\rm rest}$ were negative while $g_{ds}$ stayed positive, the same equation would give $A>1/\sigma$.

For the weak-inversion current of Section 3 the premise can be checked. $P_{\rm diff}$ increases with $V_d$, and $P_{\rm CLM}$ increases because $\Delta L$ does. Both reciprocals are positive, and the gain is

$$A=\frac{V_A}{m\phi_T}=\frac{1}{\sigma+m\phi_T\left(\dfrac1{V_{A,\rm diff}}+\dfrac1{V_{A,\rm CLM}}\right)}<\frac1\sigma .$$

**Predict.** Suppose that $\sigma$ is halved while the other term in this denominator, call it $r$, stays the same. Does the gain double?

It does not. The gain rises by the factor $(\sigma+r)/(\sigma/2+r)$, which is smaller than 2 for every $r>0$. The ceiling doubles, but the gain falls further below it in relative terms.

## 9. Numerical illustration: a model FDSOI nMOSFET in weak inversion

The channel length is 28 nm and the temperature is 300 K. The bias is $V_g=$ 0.2 V and $V_d=$ 0.6 V. The remaining values are assumed parameters of a model device:

| Assumed parameter | Value |
|---|---|
| Threshold at zero drain voltage, $V_{t0}$ | 0.45 V |
| DIBL coefficient, $\sigma$ | 0.08 |
| Slope factor, $m$ | 1.2 |
| Current prefactor, $I_t$ | 10⁻⁶ A |
| Length in the CLM model, $\lambda$ | 3 nm |
| Voltage in the CLM model, $V_E$ | 0.5 V |

These values satisfy $m>1+\sigma$, as Section 2 requires.

**Step 1: check the regime.** The threshold at this drain voltage is $V_{t0}-\sigma V_d=$ 0.402 V. The overdrive is $u=$ −0.202 V. With $\phi_T=$ 25.9 mV, the gate lies more than $5\,m\phi_T$ below threshold, and the exponential law of the model is used.

**Step 2: find the shortened length.** The model gives $\Delta L=$ 2.37 nm, which leaves a flat region of 25.6 nm.

**Predict.** Which of the three partial Early voltages will control the total?

**Step 3: add the reciprocals.**

| Mechanism | Partial Early voltage (V) | Reciprocal (1/V) |
|---|---|---|
| DIBL, $m\phi_T/\sigma$ | 0.388 | 2.58 |
| CLM | 9.40 | 0.106 |
| Back diffusion | 3.10 × 10⁸ | 3.22 × 10⁻⁹ |
| **Total** | **0.372** | **2.69** |

DIBL has the largest reciprocal and controls the total. The total Early voltage is smaller than $V_d$, so the tangent to the output curve reaches zero current at a positive drain voltage, $V_d-V_A=$ 0.228 V.

**Step 4: find the conductances.** The drain current is 1.62 × 10⁻⁹ A. From it follow $g_m=I/(m\phi_T)=$ 5.23 × 10⁻⁸ A/V and $g_{ds}=I/V_A=$ 4.36 × 10⁻⁹ A/V.

**Step 5: compare the gain with its ceiling.** The intrinsic gain is $A=g_m/g_{ds}=$ 12.0, and the ceiling is $1/\sigma=$ 12.5. The model device reaches 96.0 percent of the gain that its barrier lowering permits.